Class-A output power lost to current collapse in a GaN transistor

**Problem**

A radio-frequency power stage uses a GaN transistor of 1 mm gate width and runs in class A from a supply V_DD = 28 V. Before any trapping, the drain current can reach I_max = 1.00 A, and the drain voltage needed to carry that current, the knee voltage, is V_k = 5 V. Under operation, electrons are caught in traps between gate and drain. Their charge partly depletes the channel beneath. The channel then has a higher resistance and carries less current at most, an effect called current collapse. Take the knee voltage after collapse as V_k′ = 10 V and the maximum current as I_max′ = 0.80 A, 20 percent lower.

(a) By how many decibels does the largest undistorted output power fall, if the load resistance and the quiescent current are both chosen afresh for the collapsed transistor?

(b) How much is lost if just one of the two is readjusted, or neither?

The following model is used. A choke feeds the supply current to the drain, so the mean drain voltage is V_DD. A blocking capacitor passes the alternating current to a load that is a pure resistance R at the carrier frequency, the output capacitance of the transistor being tuned out. The drain current is a sine wave about its quiescent value, and it is not allowed to clip. The transistor can carry any current between zero and the boundary

I_b(V) = I_max V/V_k for 0 ≤ V ≤ V_k,

I_b(V) = I_max for V ≥ V_k.

The rising part is the ohmic branch, with on-resistance R_on = V_k/I_max. The boundary is taken as fixed during a carrier cycle, an assumption examined below. The values of V_k and I_max are those at the operating temperature. Amplitudes are peak values, powers are averages over a cycle, and a loss in decibels is counted positive.

**First estimate by scaling**

Output power is a voltage swing times a current swing. If the shape of the waveforms stays the same, the numerical factor in front cancels from the ratio of two powers. The current swing scales with I_max, so it falls by the factor 0.80. The voltage swing is of the order of V_DD, and the knee has taken another 5 V of it, so it falls by roughly

(28 − 5)/28 = 0.82.

The power ratio is then about 0.82 × 0.80 = 0.66, which corresponds to

10 log₁₀(1/0.66) ≈ 1.8 dB.

The load resistance scales as voltage over current. Its estimated change is the factor 0.82/0.80 ≈ 1.03, so the best load should hardly move.

**Exact solution within the model**

*Power of a given waveform.* Let I_Q be the quiescent current, a the current amplitude and θ the phase of the carrier. The drain current is

i = I_Q + a cos θ.

The alternating part flows through the load. When the drain current rises, the drain voltage falls, hence the minus sign in

v = V_DD − aR cos θ.

The power in the load is the average of R(a cos θ)². Since cos² θ averages to 1/2,

P = a²R/2.

*Upper bound on the power.* The current is largest at θ = 0, where the transistor is at the point

V₁ = V_DD − aR, I₁ = I_Q + a.

The first relation gives aR = V_DD − V₁, so the power can be written as

P = a(aR)/2 = a(V_DD − V₁)/2.

The current must not become negative at θ = π, which requires a ≤ I_Q. Adding a to both sides gives 2a ≤ I_Q + a = I₁, or a ≤ I₁/2. Therefore

P ≤ I₁(V_DD − V₁)/4.

The upper point must also lie on or below the boundary, I₁ ≤ I_b(V₁). This gives

P ≤ I_b(V₁)(V_DD − V₁)/4.

Both inequalities become equalities if I_Q = a = I₁/2 and I₁ = I_b(V₁). The rest of the cycle is then allowed too: everywhere else the current is below I₁ and the voltage above V₁, while the boundary never falls as the voltage rises. The bound can thus be reached for any chosen V₁ between 0 and V_DD, and it remains to choose V₁.

*Choice of the upper point.* On the flat branch, I_b is constant and the bound falls as V₁ grows, so V₁ should be no larger than V_k. On the ohmic branch the bound is

I_max V₁(V_DD − V₁)/(4V_k).

Its derivative with respect to V₁ is

I_max(V_DD − 2V₁)/(4V_k),

which is positive as long as V₁ < V_DD/2. If V_k ≤ V_DD/2, the power therefore rises all the way up the ohmic branch and falls beyond it. The best upper point is the corner, V₁ = V_k and I₁ = I_max, and

P = (V_DD − V_k)I_max/4.

The quiescent current is I_Q = I_max/2. The load follows from aR = V_DD − V_k with a = I_max/2:

R = 2(V_DD − V_k)/I_max.

*When the corner is not the best point.* For V_k > V_DD/2 the maximum lies on the ohmic branch at V₁ = V_DD/2, where I₁ = I_max V_DD/(2V_k). Inserting these values gives

P = (1/4)(V_DD/2)(I_max V_DD/(2V_k)) = V_DD² I_max/(16V_k).

The stage then does better by giving up part of its maximum current to keep more voltage swing. With V_k = 18 V and I_max = 1 A, this gives 2.72 W, whereas the corner would give 2.50 W. In the present problem half the supply is 14 V and both knee voltages lie below it, so the corner formula applies before and after collapse.

*Part (a).* Before collapse,

P = (28 − 5)(1.00)/4 = 5.75 W,

R = 2(23)/1.00 = 46 Ω, I_Q = 0.50 A.

After collapse,

P′ = (28 − 10)(0.80)/4 = 3.60 W,

R′ = 2(18)/0.80 = 45 Ω, I_Q′ = 0.40 A.

In the logarithmic unit used for transmitters, the output falls from 37.60 to 35.56 dBm. The power ratio is

P′/P = (18/23)(0.80) = 0.626,

and the loss is

L = 10 log₁₀(23/18) + 10 log₁₀(1/0.80) = 1.06 + 0.97 = 2.03 dB.

The two contributions add in decibels because the power is a product of a voltage factor and a current factor. They are nearly equal: the rise of the knee costs about as much as the loss of current.

The optimum was also sought without these formulas. Quiescent currents from 0.05 to 0.80 A in steps of 0.01 A were combined with loads from 10 to 120 Ω in steps of 0.5 Ω. For each pair the largest sine wave that stays inside the allowed region was found, and its power was averaged over the cycle. The best powers were 5.750 W and 3.600 W, at the currents and loads given above.

*Part (b): old load, new quiescent current.* Keep R = 46 Ω. After collapse the on-resistance is R_on′ = 10/0.80 = 12.5 Ω. The upper point must lie on or below the ohmic line,

I_Q + a ≤ (V_DD − aR)/R_on′.

Since a ≤ I_Q, the left side is at least 2a. Multiplying by R_on′ and collecting the terms in a gives

a(R + 2R_on′) ≤ V_DD.

The largest amplitude is reached with I_Q = a:

a = 28/(46 + 25) = 0.394 A.

The peak current is 2a = 0.789 A, just below the limit of 0.80 A, so the flat branch does not interfere. The power is

P = (0.3944)²(46)/2 = 3.58 W,

a loss of 2.06 dB. Changing the load from 46 to 45 Ω is thus worth about 0.03 dB.

*Part (b): old quiescent current, new load.* Now hold I_Q at 0.50 A. The current can rise by no more than 0.80 − 0.50 = 0.30 A before it meets the new maximum, so a ≤ 0.30 A. To see whether this full amplitude is worth using, note that the ohmic line requires V₁ ≥ R_on′(I_Q + a). Hence

P ≤ a[V_DD − R_on′(I_Q + a)]/2 = a(21.75 − 12.5a)/2,

with a in A and P in W. The derivative of the right side is (21.75 − 25a)/2, which is positive up to a = 0.30 A. The full amplitude is best, with V₁ = 10 V, and

R = (28 − 10)/0.30 = 60 Ω,

P = (0.30)(18)/2 = 2.70 W.

The loss is 3.28 dB. The current now swings between 0.20 and 0.80 A, so the range from 0 to 0.20 A is unused.

*Part (b): neither readjusted.* With I_Q = 0.50 A and R = 46 Ω, the current limit again gives a = 0.30 A. The lowest drain voltage is 28 − (0.30)(46) = 14.2 V, above the knee, so the voltage sets no further limit. The power is

P = (0.30)²(46)/2 = 2.07 W,

and the loss is 4.44 dB. Both the current range and the voltage range are now partly unused.

The answer of 2.03 dB therefore needs a new quiescent current far more than a new load. Leaving the load alone costs 0.03 dB beyond the optimum, whereas leaving the quiescent current alone costs 1.25 dB beyond it. In these comparisons the quiescent current is a prescribed quantity, as when a bias circuit regulates the drain current. If the gate voltage is held instead, collapse may itself change the quiescent current, and the loss depends on by how much.

**Comparison of the estimate with the exact result**

The scaling estimate gave 1.8 dB and the exact solution of the model gives 2.03 dB. The current factor is the same in both. The difference lies in the voltage factor. The estimate compared the extra 5 V with the supply voltage, whereas it should be compared with the swing that was available before collapse, 28 − 5 = 23 V:

estimate: 1 − 5/28 = 0.82,

exact: 1 − 5/23 = 0.78.

As long as the corner formula applies before and after collapse, a nonzero initial knee voltage makes the available swing smaller than V_DD, so the same rise in knee voltage removes a larger fraction of it. The estimated loss is then too low. It becomes correct when the initial knee voltage is negligible beside the supply.

The load shows the same effect. The estimate predicted a rise of about 3 percent. The exact factor is 0.783/0.80 = 0.98, a fall of about 2 percent. The direction of the change was wrong, but the conclusion that the load hardly moves was right. The reason is that R is the ratio of two swings which shrink by nearly the same factor. This is a feature of the numbers given, not of collapse in general. If the knee alone had risen to 10 V, the best load would have been 2(18)/1.00 = 36 Ω. If the current alone had fallen, it would have been 2(23)/0.80 = 57.5 Ω.

Two limits help in reading the formula. If both knee voltages are small compared with V_DD, the voltage factor tends to one and the loss tends to the current part, 0.97 dB. If the supply is lowered with the knee voltages held fixed, the voltage part grows, because 5 V is then a larger share of the swing. The corner formula holds down to V_DD = 20 V, where the collapsed knee reaches half the supply. Below that, the ohmic-branch result must be used for the collapsed transistor.

**Where the supply power goes**

The supply delivers its voltage times the mean current, which at the optimum is I_max/2:

P_dc = V_DD I_max/2.

The efficiency is therefore

η = P/P_dc = (V_DD − V_k)/(2V_DD).

I_max cancels, so in this model a loss of current alone does not change the efficiency, provided the load and the quiescent current are both readjusted. If the current alone fell to 0.80 A with the knee still at 5 V, and the load stayed at 46 Ω while only the quiescent current was readjusted, the efficiency would fall to 33 percent. The rise of the knee lowers the efficiency even after both readjustments. Before collapse P_dc = 14.0 W and η = 23/56 = 41 percent. After collapse P_dc = 11.2 W and η = 18/56 = 32 percent. As V_k goes to zero, η approaches the class-A limit of 50 percent.

The difference P_dc − P heats the transistor: 8.25 W before collapse and 7.60 W after. At full output the readjusted stage runs slightly cooler although it is less efficient, because it draws less from the supply. If the quiescent current is left at 0.50 A, the supply still delivers 14.0 W and the heat rises to 11.3 W with the new load or 11.9 W with the old one. The losses of 3.28 and 4.44 dB in part (b) assume that 0.80 A still holds at that hotter channel; if the maximum current falls with temperature, they are larger.

**Effects left out of the model**

*A rounded knee.* A real current-voltage curve has no sharp corner. A smooth boundary with the same initial slope and the same limiting current is

I_b(V) = I_max x/(1 + x⁴)^(1/4), x = V/V_k.

It also rises steadily with voltage, so the earlier bound still applies, and the best V₁ maximizes I_b(V₁)(V_DD − V₁)/4. Numerically this gives 4.99 W before collapse and 3.03 W after, a loss of 2.17 dB. Relative to the sharp corner, rounding costs 13 percent of the power in the first case and 16 percent in the second. With voltages measured in units of V_k, this fraction depends on V_k/V_DD alone, and here it is larger for the larger ratio. That is why the rounded knee gives a greater loss. The best load, R = 2(V_DD − V₁)/I_b(V₁) at the best V₁, now rises from about 47 to 55 Ω. That the load hardly moves in the problem therefore depends on the sharp corner as well as on the numbers given.

*Temperature.* Take a rough thermal resistance of 10 K/W for this gate width and a base at 300 K. Before collapse the channel under full drive is at

300 + (10)(8.25) = 382.5 K.

After collapse, again under full drive, it is a few kelvin cooler. If the figure of 0.80 A was measured at the earlier channel temperature, some current is regained. Suppose the current changes by a rough 0.2 percent per kelvin and the knee stays at 10 V. The heat after collapse is (14 − 4.5)I = 9.5I, with I the maximum current in A and the heat in W, so

I = 0.80[1 + 0.002 × 10 × (8.25 − 9.5I)].

Expanding the bracket and collecting the terms in I gives 1.152I = 0.932, or I = 0.809 A. The loss falls by about 0.05 dB, to just under 2.0 dB. If 0.80 A is already the value at the operating temperature, as assumed in the problem, this correction must not be applied.

*Breakdown.* The highest drain voltage is V_DD + (V_DD − V_k) = 2V_DD − V_k, which is 51 V before collapse and 46 V after. Both lie well below a rough breakdown voltage of 150 V.

*Traps during the cycle.* The boundary was taken as fixed while the voltage swings. Consider traps at depth E_t below the conduction-band edge E_c, a fraction f of them filled. In equilibrium capture and emission balance,

σ v̄ n(1 − f) = f/τ,

where n = N_c exp[−(E_c − E_F)/k_BT] is the density of free electrons and E_F the Fermi level. With the spin degeneracy of the trap left out, f/(1 − f) = exp[(E_F − E_c + E_t)/k_BT]. On solving for τ, E_F and E_c cancel, and the mean emission time is

τ = exp(E_t/k_BT)/(σ v̄ N_c).

Here k_B is Boltzmann's constant, T the channel temperature, σ the capture cross section, v̄ the mean thermal speed of the electrons and N_c the effective density of states of the band. With the model values E_t = 0.60 eV, σ = 10⁻¹⁵ cm² and an effective mass of 0.20 electron masses, at 382.5 K, τ is 0.92 ms. A carrier at 3 GHz has a period of 0.333 ns, shorter by a factor of 2.7 × 10⁶. In one cycle less than a millionth of the trapped electrons escape. In a steady state, capture over a cycle must replace just what has escaped, so the trapped charge is nearly constant even if capture is fast. The fixed boundary is justified for such a trap in a weak electric field. A strong field lowers the barrier to emission. For a trap that is positively charged when empty, the Poole–Frenkel formula gives a lowering of about 0.33 eV at 1 MV/cm if the relative permittivity is taken as 5.35 (high-frequency value), and about 0.25 eV if it is taken as 8.9 (static value). Such a field can occur near the gate edge. If the full lowering is applied, which holds only for escape along the field, the emission time shrinks to roughly 130 or 1200 carrier periods, respectively. Averaged over the directions of escape it is about ten times longer, roughly 1400 or 11 000 periods. At 3 MV/cm the averaged time is down to about 2 or 60 periods. Tunnelling through the thinned barrier, which is left out here, shortens it further. So does a larger capture cross section, which is common for traps that attract electrons. At such fields, or for a much shallower trap, the boundary may therefore move during the cycle, and keeping it fixed is an assumption of the model, not a result.

**The model beside a real device**

A supply of 28 V is common for GaN radio-frequency transistors, and a maximum current near 1 A per millimetre of gate width is roughly typical. A knee of 5 V is plausible when the rounding of the curve is included; read as a purely ohmic 5 Ω for 1 mm, it is on the high side. The rounded curve used above keeps this 5 Ω as its resistance at low voltage and reaches 95 percent of its limiting current only at 7.2 V, so it describes a device with a softer and higher knee. Doubling the knee voltage and losing a fifth of the current represents pronounced collapse, not a fixed property of the material. Real devices break the assumption of a sharp knee, which moves the loss from 2.03 to 2.17 dB for the rounding used here. They also break the assumption that the collapsed curve is independent of the operating point: the trapped charge depends on the drain voltages reached, and these change with bias and load. That dependence has not been calculated. Nor have changes in gain, tuning of the harmonics, or drive into clipping. For an unclipped class-A stage with the sharp-knee curves of the problem, the loss after both readjustments is 2.03 dB.

Calculated quantities

```
Supply voltage: 28.0 V
Knee voltage fresh, collapsed: 5.0, 10.0 V
Maximum current fresh, collapsed: 1.00, 0.80 A
Voltage amplitude fresh, collapsed: 23.0, 18.0 V
Optimum bias fresh, collapsed: 0.50, 0.40 A
Optimum load fresh, collapsed: 46.00, 45.00 ohm
Output power fresh, collapsed: 5.750, 3.600 W
Output level fresh, collapsed: 37.60, 35.56 dBm
Searched power fresh, collapsed: 5.750, 3.600 W
Power ratio collapsed/fresh: 0.6261
Loss from knee alone: 1.065 dB
Loss from current alone: 0.969 dB
Total loss, load and bias reoptimized: 2.034 dB
On-resistance after collapse: 12.50 ohm
Old load, new bias: bias 0.3944 A, power 3.577 W, loss 2.061 dB
Old bias, new load: amplitude 0.30 A, load 60.00 ohm
Old bias, new load: power 2.700 W, loss 3.283 dB
Old bias, old load: power 2.070 W, loss 4.437 dB
fresh: dc power 14.00 W, dissipation 8.25 W
fresh: efficiency 41.07 %, peak voltage 51.0 V
collapsed: dc power 11.20 W, dissipation 7.60 W
collapsed: efficiency 32.14 %, peak voltage 46.0 V
Condition check, knee voltage: 18.0 V
Condition check, power searched, half-supply rule, corner rule: 2.720, 2.722, 2.500 W
Rounded knee, power fresh, collapsed: 4.990, 3.030 W
Rounded knee, loss: 2.167 dB
Rough thermal resistance: 10.0 K/W
Rough current decrease with temperature: 0.20 %/K
Base temperature, fresh channel temperature: 300, 382.5 K
Collapsed maximum current with cooling: 0.8090 A
Loss with cooling included: 1.985 dB
Rough breakdown voltage: 150 V
Trap depth: 0.60 eV; cross section: 1.0e-15 cm2
Effective mass ratio: 0.20; carrier frequency: 3.0 GHz
Trap emission time: 0.92 ms
Carrier period: 0.333 ns
Emission time / carrier period: 2.7e+06
```
